**Phonon-like response at wavevector q: primitive cell against supercell**

The program tests that a perturbation of wavevector q turns an orbital of wavevector k into a first-order orbital in the k+q plane-wave sphere, and that the first-order density is exp(iqx) times a lattice-periodic function. The model is a one-dimensional insulator with two unlike Gaussian wells and two electrons per cell, a finite-range repulsion and a local exchange-like potential. For q = 2/5 of a reciprocal lattice vector, the program asserts that the primitive-cell density and orbitals agree with numerical derivatives of a five-cell supercell with displaced wells; the output shows relative differences of 4.2e-9 and 1.1e-9. It also asserts that rigid translation gives minus the density gradient, and that for q = 2/5 the second-order density sits at wavevectors 0 and ±2q, up to a reciprocal lattice vector. A k-mesh that does not contain k+q must agree with one that does, and the agreement must improve with the cutoff. For five values of q the mean basis size stays at 13.95 plane waves per k-point and the cycle count at 26 or 27, while the matching supercells need up to 3249 plane waves. For a three-dimensional fcc cell, counts at 500 random wavevectors give 363 to 387 plane waves, with a mean equal to the volume formula's 377.6. High-symmetry points can fall outside this range: the count is 339 at Γ and 388 at X.

## Program and output

```python
"""Linear response of a periodic insulator to a perturbation of wavevector q.

Result under test: the first-order orbital of a Bloch state k lies in the
plane-wave sphere of k+q, and the first-order density is exp(iqx) times a
lattice-periodic function, so that one primitive cell suffices for every q.

Model (Hartree atomic units, one dimension): two unlike Gaussian wells per
cell, two electrons per cell, repulsion w(x) = W0 exp(-x^2/(2 WL^2)), and the
local potential v_xc = -XC n^(1/3), where n is the electron density.
The reference is a supercell with displaced wells, differentiated numerically.
"""
from fractions import Fraction
import numpy as np

CELL = 4.0            # lattice constant
GRID = 48             # real-space points per primitive cell
CUTOFF = 60.0         # kinetic-energy cutoff
LOW_CUTOFF = 20.0     # lower cutoff, used to show the effect of truncation
DEPTH = (2.0, 0.8)    # well depths
SITE = (0.0, 1.4)     # well positions in the cell
WIDTH = 0.6           # Gaussian width of the wells
W0, WL, XC = 0.5, 1.0, 0.3
MIX = 0.6             # linear mixing factor
RECIP = 2 * np.pi / CELL
kmax = np.sqrt(2 * CUTOFF)   # radius of the plane-wave sphere in use


def well_ft(p, depth):
    return -depth * WIDTH * np.sqrt(2 * np.pi) * np.exp(-(p * WIDTH)**2 / 2)


def repulsion_ft(p):
    return W0 * WL * np.sqrt(2 * np.pi) * np.exp(-(p * WL)**2 / 2)


def sphere(k, length):
    """Integers m with |k + 2 pi m / length| inside the cutoff."""
    unit = 2 * np.pi / length
    first = int(np.ceil((-kmax - k) / unit))
    last = int(np.floor((kmax - k) / unit))
    return np.arange(first, last + 1)


def hamiltonian(k, length, potential):
    m = sphere(k, length)
    vhat = np.fft.fft(potential) / len(potential)
    h = vhat[(m[:, None] - m[None, :]) % len(potential)]
    return m, h + np.diag((k + 2 * np.pi * m / length)**2 / 2)


def to_grid(coeff, m, points):
    box = np.zeros(points, complex)
    box[m % points] = coeff
    return np.fft.ifft(box) * points


def ground_state(cells, shifts, kpoints):
    """Self-consistent state; shifts displace the deep well of each cell."""
    length, points = cells * CELL, cells * GRID
    p = 2 * np.pi * np.fft.fftfreq(points, length / points)
    vhat = np.zeros(points, complex)
    for cell in range(cells):
        for s in range(2):
            place = cell * CELL + SITE[s] + (shifts[cell] if s == 0 else 0.0)
            vhat += well_ft(p, DEPTH[s]) * np.exp(-1j * p * place) / length
    v_ext = (np.fft.ifft(vhat) * points).real
    density = np.full(points, 2 / CELL)
    for _ in range(500):
        hartree = np.fft.ifft(repulsion_ft(p) * np.fft.fft(density)).real
        potential = v_ext + hartree - XC * density**(1 / 3)
        new = np.zeros(points)
        states = []
        for k in kpoints:
            m, h = hamiltonian(k, length, potential)
            energy, vec = np.linalg.eigh(h)
            occ = vec[:, :cells]
            states.append((m, energy[:cells], occ))
            for b in range(cells):
                u = to_grid(occ[:, b], m, points)
                new += 2 * abs(u)**2 / (length * len(kpoints))
        error = np.max(abs(new - density))
        if error < 1e-12:
            return dict(n=new, v=potential, states=states, k=kpoints)
        density = density + MIX * (new - density)
    raise AssertionError("ground state not converged")


def response(ground, q, moved=(0,)):
    """Periodic part of the first-order density, and first-order orbitals."""
    g = 2 * np.pi * np.fft.fftfreq(GRID, CELL / GRID)
    p = q + g
    vhat = sum(-1j * p * well_ft(p, DEPTH[s]) * np.exp(-1j * p * SITE[s])
               for s in moved) / CELL
    dv_ext = np.fft.ifft(vhat) * GRID
    f_xc = -XC / 3 * ground["n"]**(-2 / 3)
    work = []
    for k, (m, energy, occ) in zip(ground["k"], ground["states"]):
        m2, h2 = hamiltonian(k + q, CELL, ground["v"])
        occ2 = np.linalg.eigh(h2)[1][:, :1]
        proj = occ2 @ occ2.conj().T
        unit = np.eye(len(m2))
        operator = h2 + 2.0 * proj - energy[0] * unit
        work.append((to_grid(occ[:, 0], m, GRID), m2, operator, unit - proj))
    dn = np.zeros(GRID, complex)
    for cycle in range(1, 501):
        dv = dv_ext + np.fft.ifft(repulsion_ft(p) * np.fft.fft(dn)) + f_xc * dn
        new = np.zeros(GRID, complex)
        orbitals = []
        for u, m2, operator, empty in work:
            source = (np.fft.fft(dv * u) / GRID)[m2 % GRID]
            du = np.linalg.solve(operator, -empty @ source)
            orbitals.append((m2, du))
            new += 4 * u.conj() * to_grid(du, m2, GRID) / (CELL * len(work))
        if np.max(abs(new - dn)) < 1e-10 * np.max(abs(new)):
            size = sum(len(w[1]) for w in work)
            return dict(n=new, orbitals=orbitals, cycles=cycle, size=size)
        dn = dn + MIX * (new - dn)
    raise AssertionError("response not converged")


def mesh(count):
    return RECIP * np.arange(count) / count


# Primitive-cell response at q = 2/5 with the k-mesh matching five cells
CELLS, QI = 5, 2
q = RECIP * QI / CELLS
prim = ground_state(1, [0.0], mesh(CELLS))
resp = response(prim, q)

# Supercell: wells really displaced, density and density matrix differentiated
STEP = 0.005
gamma = np.array([0.0])
angle = 2 * np.pi * QI * np.arange(CELLS) / CELLS
flat = ground_state(CELLS, np.zeros(CELLS), gamma)
fold_error = np.max(abs(flat["n"] - np.tile(prim["n"], CELLS)))
assert fold_error < 1e-9


def sampled(shifts):
    state = ground_state(CELLS, shifts, gamma)
    occ = state["states"][0][2]
    return state["n"], occ @ occ.conj().T


def derivative(pattern):
    slopes = []
    for h in (STEP, 2 * STEP):
        plus, minus = sampled(h * pattern), sampled(-h * pattern)
        slopes.append([(a - b) / (2 * h) for a, b in zip(plus, minus)])
        if h == STEP:
            even = (plus[0] + minus[0] - 2 * flat["n"]) / h**2
    return [(4 * a - b) / 3 for a, b in zip(*slopes)], even


cos_part, even_density = derivative(np.cos(angle))
sin_part, _ = derivative(np.sin(angle))
dn_super = cos_part[0] + 1j * sin_part[0]
dp_super = cos_part[1] + 1j * sin_part[1]

x = np.arange(CELLS * GRID) * CELL / GRID
scale = np.max(abs(dn_super))
density_error = np.max(abs(
    dn_super - np.exp(1j * q * x) * np.tile(resp["n"], CELLS))) / scale
assert density_error < 1e-6


def cell_variation(f):
    rows = f.reshape(CELLS, GRID)
    return np.max(abs(rows - rows[0])) / np.max(abs(f))


raw_variation = cell_variation(dn_super)
stripped_variation = cell_variation(dn_super * np.exp(-1j * q * x))
assert raw_variation > 0.5 and stripped_variation < 1e-6

# The supercell basis is the disjoint union of the primitive spheres
m_super = sphere(0.0, CELLS * CELL)
pieces = [i + CELLS * sphere(k, CELL) for i, k in enumerate(mesh(CELLS))]
assert np.array_equal(np.sort(np.concatenate(pieces)), m_super)

# Density-matrix derivative couples k only to k+q
jump = (m_super[:, None] - m_super[None, :]) % CELLS
leak = np.linalg.norm(dp_super[jump != QI]) / np.linalg.norm(dp_super)
assert leak < 1e-6

# Acting on an occupied state it must give the first-order orbital
orbital_error = 0.0
for i in range(CELLS):
    m, _, occ = prim["states"][i]
    psi = np.zeros(len(m_super), complex)
    psi[i + CELLS * m - m_super[0]] = occ[:, 0]
    m2, du = resp["orbitals"][i]
    dpsi = np.zeros(len(m_super), complex)
    dpsi[i + QI + CELLS * m2 - m_super[0]] = du
    diff = np.linalg.norm(dp_super @ psi - dpsi) / np.linalg.norm(dpsi)
    orbital_error = max(orbital_error, diff)
assert orbital_error < 1e-6

# At this q, second order holds wavevectors 0 and +-2q (up to a reciprocal
# lattice vector), not +-q; at q = 1/3, 2q is equivalent to -q
spectrum = np.fft.fft(even_density)
family = np.arange(CELLS * GRID) % CELLS
norms = [np.linalg.norm(spectrum[family == c]) for c in range(CELLS)]
total_norm = np.linalg.norm(norms)
second_q = np.hypot(norms[QI], norms[-QI]) / total_norm
second_2q = np.hypot(norms[2 * QI % CELLS], norms[-2 * QI % CELLS]) / total_norm
second_0 = norms[0] / total_norm
assert second_q < 1e-2 and second_2q > 0.05 and second_0 > 0.05

# Rigid translation at q = 0 gives minus the density gradient
fine = ground_state(1, [0.0], mesh(20))
g = 2 * np.pi * np.fft.fftfreq(GRID, CELL / GRID)
gradient = np.fft.ifft(1j * g * np.fft.fft(fine["n"])).real
rigid = response(fine, 0.0, moved=(0, 1))["n"]
translation_error = np.max(abs(rigid + gradient)) / np.max(abs(gradient))
assert translation_error < 1e-4


def mesh_difference(cutoff):
    """Response at q from 16 k-points (k+q off mesh) against 20 (on mesh)."""
    global kmax
    saved, kmax = kmax, np.sqrt(2 * cutoff)
    off_mesh, on_mesh = [response(ground_state(1, [0.0], mesh(count)), q)["n"]
                         for count in (16, 20)]
    kmax = saved
    return np.max(abs(on_mesh - off_mesh)) / np.max(abs(on_mesh))


# Truncation steps of the sphere limit the agreement, so it must improve
# with the cutoff
mesh_error_low = mesh_difference(LOW_CUTOFF)
mesh_error = mesh_difference(CUTOFF)
assert mesh_error < 1e-4
assert mesh_error < mesh_error_low / 2

bands = np.array([np.linalg.eigvalsh(hamiltonian(k, CELL, fine["v"])[1])[:2]
                  for k in mesh(200)])
gap = bands[:, 1].min() - bands[:, 0].max()
assert gap > 0.05

# Size of the problem for several q
table = []
for frac in (Fraction(1, 100), Fraction(1, 5), Fraction(89, 233),
             Fraction(2, 5), Fraction(1, 2)):
    r = response(fine, RECIP * float(frac))
    big = len(sphere(0.0, frac.denominator * CELL))
    table.append((frac, r["size"] / 20, r["cycles"], frac.denominator, big))
sizes = [row[1] for row in table]
cycles = [row[2] for row in table]
assert max(sizes) < 1.05 * min(sizes)
assert max(cycles) <= 2 * min(cycles)

# Plane waves in the sphere around q for a three-dimensional fcc cell
FCC, CUT3 = 10.0, 10.0
vectors = FCC / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
recip3 = 2 * np.pi * np.linalg.inv(vectors).T
r = np.arange(-8, 9)
integers = np.array(np.meshgrid(r, r, r)).reshape(3, -1).T
rng = np.random.default_rng(1)
counts = np.array([np.sum(np.sum(((integers + f) @ recip3)**2, axis=1)
                          <= 2 * CUT3) for f in rng.random((500, 3))])
volume = abs(np.linalg.det(vectors))
predicted = volume * (2 * CUT3)**1.5 / (6 * np.pi**2)
assert abs(counts.mean() / predicted - 1) < 0.01
assert np.ptp(counts) < 0.15 * predicted

print(f"lattice constant {CELL} bohr, cutoff {CUTOFF} hartree")
print(f"well depths {DEPTH} hartree, sites {SITE} bohr, width {WIDTH} bohr")
print(f"repulsion {W0} hartree, range {WL} bohr")
print(f"exchange-like coefficient {XC} hartree bohr^(1/3)")
print(f"grid points per cell {GRID}, mixing factor {MIX}")
print(f"band gap (20-point density) {gap:.4f} hartree")
print(f"q = {QI}/{CELLS} of reciprocal vector = {q:.6f} bohr^-1")
print(f"supercell: {CELLS} cells, {len(m_super)} plane waves")
print("primitive sphere sizes at the five k:", [len(s) for s in pieces])
print(f"displacement steps {STEP} and {2 * STEP} bohr")
print("first-order density coefficients at q+G, bohr^-2:")
c_prim = np.fft.fft(resp["n"]) / GRID
c_super = np.fft.fft(dn_super) / (CELLS * GRID)
for m in (-2, -1, 0, 1):
    a, b = c_prim[m], c_super[QI + CELLS * m]
    print(f"  G index {m:2d}: primitive {a:.7f}, supercell {b:.7f}")
print(f"relative density difference {density_error:.1e}")
print(f"cell-to-cell variation, phase kept {raw_variation:.3f}")
print(f"cell-to-cell variation, phase removed {stripped_variation:.1e}")
print(f"density-matrix part outside k to k+q {leak:.1e}")
print(f"largest relative orbital difference {orbital_error:.1e}")
print(f"second-order density, share of norm at +-q {second_q:.1e}")
print(f"second-order density, share of norm at 0 {second_0:.3f}")
print(f"second-order density, share of norm at +-2q {second_2q:.3f}")
print(f"rigid translation, relative error {translation_error:.1e}")
print("q off 16-point mesh vs on 20-point mesh, relative difference:")
print(f"  cutoff {LOW_CUTOFF} hartree: {mesh_error_low:.1e}")
print(f"  cutoff {CUTOFF} hartree: {mesh_error:.1e}")
print("q fraction | mean plane waves per k | cycles | supercell: cells, waves")
for frac, size, cyc, ncell, big in table:
    print(f"  {str(frac):>6} | {size:.2f} | {cyc} | {ncell}, {big}")
print(f"fcc cell: constant {FCC} bohr, cutoff {CUT3} hartree, 500 random q")
print(f"fcc cell volume {volume:.1f} bohr^3")
print(f"plane waves from volume formula {predicted:.1f}")
print(f"counted: mean {counts.mean():.1f}, min {counts.min()}, "
      f"max {counts.max()}, standard deviation {counts.std():.1f}")
print("tests ok")
```

Output:

```
lattice constant 4.0 bohr, cutoff 60.0 hartree
well depths (2.0, 0.8) hartree, sites (0.0, 1.4) bohr, width 0.6 bohr
repulsion 0.5 hartree, range 1.0 bohr
exchange-like coefficient 0.3 hartree bohr^(1/3)
grid points per cell 48, mixing factor 0.6
band gap (20-point density) 0.7118 hartree
q = 2/5 of reciprocal vector = 0.628319 bohr^-1
supercell: 5 cells, 69 plane waves
primitive sphere sizes at the five k: [13, 14, 14, 14, 14]
displacement steps 0.005 and 0.01 bohr
first-order density coefficients at q+G, bohr^-2:
  G index -2: primitive -0.0871869+0.3533902j, supercell -0.0871869+0.3533902j
  G index -1: primitive -0.0295495+0.3669170j, supercell -0.0295495+0.3669170j
  G index  0: primitive -0.0117438-0.2792724j, supercell -0.0117438-0.2792724j
  G index  1: primitive -0.0861442-0.4150124j, supercell -0.0861442-0.4150124j
relative density difference 4.2e-09
cell-to-cell variation, phase kept 1.902
cell-to-cell variation, phase removed 2.9e-09
density-matrix part outside k to k+q 7.0e-10
largest relative orbital difference 1.1e-09
second-order density, share of norm at +-q 3.8e-06
second-order density, share of norm at 0 0.815
second-order density, share of norm at +-2q 0.580
rigid translation, relative error 1.2e-12
q off 16-point mesh vs on 20-point mesh, relative difference:
  cutoff 20.0 hartree: 2.3e-04
  cutoff 60.0 hartree: 2.9e-07
q fraction | mean plane waves per k | cycles | supercell: cells, waves
   1/100 | 13.95 | 26 | 100, 1395
     1/5 | 13.95 | 26 | 5, 69
  89/233 | 13.95 | 27 | 233, 3249
     2/5 | 13.95 | 27 | 5, 69
     1/2 | 13.95 | 27 | 2, 27
fcc cell: constant 10.0 bohr, cutoff 10.0 hartree, 500 random q
fcc cell volume 250.0 bohr^3
plane waves from volume formula 377.6
counted: mean 377.6, min 363, max 387, standard deviation 4.7
tests ok
```
